\section*{Band energy and Hamilton populations of a two-orbital chain}

\section*{The question}

An infinite chain $\ldots$A--B--A--B$\ldots$ has equally spaced sites, one orbital per site and lattice constant $a$, so that each cell holds two orbitals and two A--B bonds. Electrons are treated as independent, spin-degenerate and at zero temperature.

The real symmetric tight-binding matrix $h$ has diagonal elements $+\delta$ on A and $-\delta$ on B, with $\delta>0$, and the element $t$ between nearest neighbours. In an orthonormal set of orbitals $|\gamma_i\rangle$ the Hamiltonian matrix is
\begin{equation}
H^\gamma=E_\nu\,1+h(1+oh)^{-1}. \label{hg}
\end{equation}
The tight-binding orbitals are
\begin{equation}
|\chi_j\rangle=\sum_i|\gamma_i\rangle\,(1+oh)_{ij}. \label{chi}
\end{equation}
This is the form taken by the linear muffin-tin orbital (LMTO) method when the small norm integral of the energy-derivative functions is dropped. The number $o$, an inverse energy, is taken equal on all sites. $E_\nu$ is the expansion energy, measured from whatever energy zero has been chosen; $h$ and $o$ do not depend on that zero. All eigenvalues of $1+oh$ are assumed positive.

For numbers, take the round model values $\delta=1$~eV, $t=-1$~eV, $o=-0.1$~eV$^{-1}$. They describe no particular material. The numerical check checks the results on a finite ring; its output supplies the numerical values.

\section*{(a) Overlap and Hamiltonian}

\textbf{Question.} Find the overlap matrix $S$ and the Hamiltonian matrix $H$ of the orbitals $\chi$, with all their non-zero elements.

\textbf{Answer.} The $\gamma$ orbitals are orthonormal and $h$ is symmetric, so (\ref{chi}) gives
\begin{align}
S&=(1+oh)(1+oh)=1+2oh+o^2h^2,\\
H&=(1+oh)\left[E_\nu+h(1+oh)^{-1}\right](1+oh)\nonumber\\
&=E_\nu S+(1+oh)h=E_\nu S+h+oh^2. \label{H}
\end{align}
An element of $h^2$ is a sum over two-step paths. From a site back to itself there is one path through the diagonal and one through each neighbour, which gives $\delta^2+2t^2$. Between nearest neighbours the two paths cancel: $\delta t+t(-\delta)=0$. Between second neighbours there is one path, $t^2$. Hence
\begin{align}
S_{AA}&=1+2o\delta+o^2(\delta^2+2t^2), & S_{BB}&=1-2o\delta+o^2(\delta^2+2t^2),\nonumber\\
S_{AB}&=2ot, & S_{2}&=o^2t^2, \label{S}
\end{align}
where the subscript 2 denotes second neighbours, A--A or B--B. From (\ref{H}),
\begin{align}
H_{AA}&=E_\nu S_{AA}+\delta+o(\delta^2+2t^2),\nonumber\\
H_{BB}&=E_\nu S_{BB}-\delta+o(\delta^2+2t^2),\nonumber\\
H_{AB}&=t(1+2oE_\nu),\qquad H_2=ot^2(1+oE_\nu). \label{Hel}
\end{align}
All more distant elements vanish. For the given parameters and $E_\nu=0$, $H_{AA}=1-0.3=0.7$~eV, $H_{BB}=-1.3$~eV and $H_{AB}=-1$~eV, with $S_{AA}=0.83$, $S_{BB}=1.23$ and $S_{AB}=0.2$. The orbitals $\chi$ are thus neither orthogonal nor normalized.

\section*{(b) Partition of the band energy}

\textbf{Question.} Let $W$ be the sum of occupied one-electron energies per cell. Write it as a sum of on-site and pair terms, first resolved in energy and then integrated to the Fermi level $E_F$.

\textbf{Answer.} Close the chain into a ring of $M$ cells. State $n$ has coefficients $C_{in}$ with $HC_n=E_nSC_n$ and $C_n^\dagger SC_n=1$. Multiplication of the eigenvalue equation by $C_n^\dagger$ gives
\begin{equation}
E_n=\sum_{ij}C_{in}^*H_{ij}C_{jn}
=\sum_i|C_{in}|^2H_{ii}+\sum_{i<j}2\,\mathrm{Re}(C_{in}^*C_{jn})H_{ij}. \label{En}
\end{equation}
The orderings $ij$ and $ji$ are complex conjugates because $H$ is real and symmetric; adding them produces the factor 2. Define, with another factor 2 for spin,
\begin{equation}
\mathrm{COHP}_{ij}(E)=2g_{ij}\sum_n\mathrm{Re}(C_{in}^*C_{jn})H_{ij}\,\delta(E-E_n),
\label{cohp}
\end{equation}
with $g_{ii}=1$ and $g_{ij}=2$ for $i\neq j$. This is the crystal orbital Hamilton population. Let $N(E)=(2/M)\sum_n\delta(E-E_n)$ be the density of states per cell. Multiplying (\ref{En}) by $2\delta(E-E_n)/M$ and summing over $n$ gives
\begin{equation}
\frac1M\sum_{i\le j}\mathrm{COHP}_{ij}(E)=E\,N(E).
\end{equation}
With $\mathrm{ICOHP}_{ij}=\int_{-\infty}^{E_F}\mathrm{COHP}_{ij}(E)\,dE$, integration gives
\begin{equation}
W=\int_{-\infty}^{E_F}E\,N(E)\,dE=\frac1M\sum_{i\le j}\mathrm{ICOHP}_{ij}. \label{W}
\end{equation}
Replacing $H_{ij}$ by $S_{ij}$ in (\ref{cohp}) defines the overlap population COOP and its integral ICOOP. The normalization condition then shows in the same way that the ICOOP terms sum to the number of electrons per cell, $N$.

A negative off-site COHP lowers the band energy and is called bonding; a positive one is called antibonding. $W$ is the band energy, not the total energy, which in a mean-field theory also contains double-counting and electrostatic terms.

\section*{(c) The A--B bond}

\textbf{Question.} Find the bands, and then the COHP and ICOHP of one A--B bond.

\textbf{Answer.} Put $\theta=ka$ and attach to each orbital the Bloch phase of its own position. The neighbours of a site lie at $\pm a/2$, so
\begin{equation}
h(k)=\begin{pmatrix}\delta&w\\w&-\delta\end{pmatrix},\qquad
w=t(e^{i\theta/2}+e^{-i\theta/2})=2t\cos\frac\theta2 .
\end{equation}
Since $h(k)^2=(\delta^2+w^2)1$, the eigenvalues are $\varepsilon=\pm\sqrt{\delta^2+w^2}$. Let $u$ be a normalized real eigenvector. The matrix $\frac12(1+h/\varepsilon)$ leaves $u$ unchanged and annihilates the eigenvector of $-\varepsilon$, so it equals $uu^T$. Its off-diagonal element is $u_Au_B=w/(2\varepsilon)$.

The same state expanded in $\chi$ has coefficients $c$ with $u=(1+oh)c$, by (\ref{chi}). Therefore
\begin{equation}
c=\frac{u}{1+o\varepsilon},\qquad c_Ac_B=\frac{w}{2\varepsilon(1+o\varepsilon)^2},\qquad
E=E_\nu+\frac{\varepsilon}{1+o\varepsilon}. \label{band}
\end{equation}
Because $dE/d\varepsilon=(1+o\varepsilon)^{-2}>0$, the levels keep the order of the $\varepsilon$. This needs $1+o\varepsilon>0$ over the whole range $|\varepsilon|\le\varepsilon_m$, with $\varepsilon_m=\sqrt{\delta^2+4t^2}$. Here $|o|\varepsilon_m=0.1\sqrt5\approx0.22$, so the condition holds.

On the ring, each coefficient carries $1/\sqrt M$ and its Bloch phase. For neighbours a distance $a/2$ apart, $\mathrm{Re}(C_A^*C_B)=c_Ac_B\cos(\theta/2)/M$. With factors 2 for spin and 2 for the orderings, one value of $k$ contributes
\begin{align}
\frac4M H_{AB}\,c_Ac_B\cos\frac\theta2
&=\frac{1+2oE_\nu}{M}\;\frac{4t\cos(\theta/2)\,w}{2\varepsilon(1+o\varepsilon)^2}\nonumber\\
&=\frac{1+2oE_\nu}{M}\;\frac{w^2}{\varepsilon(1+o\varepsilon)^2}, \label{onek}
\end{align}
since $2t\cos(\theta/2)=w$. For a long ring $\frac1M\sum_k\to\frac1{2\pi}\int_{-\pi}^{\pi}d\theta$. The integrand is even in $\theta$, so
\begin{equation}
\mathrm{ICOHP}_{AB}=(1+2oE_\nu)\,\frac1\pi\int_{\rm occ}\frac{w^2}{\varepsilon(1+o\varepsilon)^2}\,d\theta,
\qquad 0\le\theta\le\pi. \label{icohp}
\end{equation}
The lower band, $\varepsilon<0$, fills from $\theta=0$; the upper band fills from $\theta=\pi$.

For the energy-resolved form, multiply the $\theta$-integrand by $|d\theta/dE|$. Differentiating $\varepsilon^2=\delta^2+2t^2(1+\cos\theta)$ gives $|d\theta/d\varepsilon|=|\varepsilon|/(t^2\sin\theta)$. Also
\begin{equation}
|w|\sqrt{4t^2-w^2}=4t^2\cos\frac\theta2\sin\frac\theta2=2t^2\sin\theta ,
\end{equation}
and $d\varepsilon/dE=(1+o\varepsilon)^2$. Hence
\begin{equation}
\left|\frac{d\theta}{dE}\right|=\frac{2|\varepsilon|(1+o\varepsilon)^2}{|w|\sqrt{4t^2-w^2}} .
\end{equation}
The factors $(1+o\varepsilon)^2$ cancel in the product. With $w^2=\varepsilon^2-\delta^2$ and $4t^2-w^2=\varepsilon_m^2-\varepsilon^2$,
\begin{equation}
\mathrm{COHP}_{AB}(E)=(1+2oE_\nu)\,\mathrm{sgn}(\varepsilon)\,\frac2\pi
\sqrt{\frac{\varepsilon^2-\delta^2}{\varepsilon_m^2-\varepsilon^2}}, \label{cohpE}
\end{equation}
where inverting (\ref{band}) gives $\varepsilon=(E-E_\nu)/[1-o(E-E_\nu)]$. Outside the bands the COHP is zero.

At the edges of the gap $w=0$: each state sits on one kind of site and the bond term vanishes. At the outer edges there is an inverse-square-root divergence, which is integrable and comes from the one-dimensional density of states.

\section*{(d) Integration to the Fermi level}

\textbf{Question.} Set $E_\nu=0$. Find $E_F$ and the COHP at $E_F$ for one and three electrons per cell, and discuss how the bond ICOHP depends on filling.

\textbf{Answer.} One electron per cell fills half the lower band, so $\theta_F=\pi/2$, $w^2=2t^2=2$~eV$^2$ and $\varepsilon=-\sqrt3$~eV. Then
\begin{equation}
E_F=\frac{-1.732}{1+0.1732}=-1.476\ \mathrm{eV},\qquad
\mathrm{COHP}_{AB}(E_F)=-\frac2\pi\sqrt{\frac{3-1}{5-3}}=-0.637 .
\end{equation}
The COHP is an energy per energy and so has no unit here. Three electrons half fill the upper band: $\varepsilon=+\sqrt3$~eV, $E_F=1.732/0.8268=2.095$~eV, and the COHP is $+0.637$. Numerical integration of (\ref{icohp}), and of the band energy, gives
\begin{center}
\begin{tabular}{ccc}
electrons per cell & $W$ (eV) & ICOHP per bond (eV)\\
1 & $-1.708$ & $-0.539$\\
2 & $-2.850$ & $-0.728$\\
3 & $-1.356$ & $-0.387$\\
4 & $\phantom{-}1.246$ & $\phantom{-}0.868$
\end{tabular}
\end{center}
For two electrons $E_F$ may lie anywhere in the gap, from $-0.909$ to $1.111$~eV; the integral does not change there because there are no states.

With $E_\nu=0$, the integrand of (\ref{icohp}) has the sign of $\varepsilon$. The lower band therefore adds bonding terms and the upper band antibonding ones, and the ICOHP is lowest when the lower band is full. The upper band adds $0.8683-(-0.7284)=1.597$~eV, more than twice what the lower band supplied. At equal $\theta$ the two integrands differ in magnitude through $(1+o\varepsilon)^{-2}$ alone, and for $o<0$ this factor is larger when $\varepsilon>0$. For $o=0$ the two bands would cancel.

\section*{(e) Moving the energy zero}

\textbf{Question.} The zero is moved so that every one-electron energy rises by $\Delta$. How do the pair terms change? Apply the result to two electrons per cell.

\textbf{Answer.} The Hamiltonian operator gains the constant $\Delta$, whose matrix in the orbitals $\chi$ is $\Delta S$, not $\Delta 1$. From $HC=ESC$ follows
\begin{equation}
(H+\Delta S)C=(E+\Delta)SC ,
\end{equation}
so the coefficients and occupations are unchanged and $E_F$ rises by $\Delta$. Inserting $H_{ij}+\Delta S_{ij}$ in (\ref{cohp}) and integrating gives
\begin{equation}
\mathrm{ICOHP}_{ij}\to\mathrm{ICOHP}_{ij}+\Delta\,\mathrm{ICOOP}_{ij},\qquad W\to W+\Delta N. \label{shift}
\end{equation}
The second relation is the sum of the first over all terms. Nothing here used the special form of $h$ and $o$, so (\ref{shift}) holds for any finite set of non-orthogonal orbitals in an independent-electron Hamiltonian.

In the present model the shift is $E_\nu\to E_\nu+\Delta$. By (\ref{Hel}) the A--B term is proportional to $1+2oE_\nu$ at every filling. It vanishes at
\begin{equation}
E_\nu=-\frac1{2o}=5\ \mathrm{eV}
\end{equation}
and has the opposite sign beyond. The second-neighbour terms carry the factor $1+oE_\nu$ and vanish at 10~eV. For two electrons, in eV and per pair:
\begin{center}
\begin{tabular}{rrrrrrr}
$E_\nu$ & on A & on B & A--B & A--A & B--B & $W$\\
$-5$ & $-0.873$ & $-9.086$ & $-1.457$ & $-0.024$ & $0.047$ & $-12.850$\\
$0$ & $0.177$ & $-1.585$ & $-0.728$ & $-0.016$ & $0.032$ & $-2.850$\\
$5$ & $1.228$ & $5.915$ & $0.000$ & $-0.008$ & $0.016$ & $7.150$\\
$10$ & $2.278$ & $13.416$ & $0.728$ & $0.000$ & $0.000$ & $17.150$
\end{tabular}
\end{center}
There are two A--B bonds per cell and one pair of each second-neighbour kind. The row $E_\nu=0$ therefore adds up as
\begin{equation}
0.177-1.585+2(-0.728)-0.016+0.032=-2.848\ \mathrm{eV},
\end{equation}
which is $W$ within the rounding of the terms.

All rows describe the same electronic state. An A--B term of $-1.457$, $0$ or $+0.728$~eV cannot by itself say how strong the bond is; the zero must be stated with it. The overlap population, 0.146 electrons per bond, is the same in every row.

Subtracting $E_F$ from the axis labels of a finished COHP plot is a different operation. It moves the curve sideways and leaves each value and the integral unchanged. Equation (\ref{shift}) applies when the matrix $H$ itself is referred to a new zero.

\section*{(f) The orthonormal basis}

\textbf{Question.} Orthogonalize the orbitals with $S^{-1/2}$. Which terms now depend on the zero, and is the partition the same?

\textbf{Answer.} Because $1+oh$ is symmetric with positive eigenvalues and its square is $S$, it is the positive square root $S^{1/2}$. Hence
\begin{equation}
S^{-1/2}HS^{-1/2}=(1+oh)^{-1}H(1+oh)^{-1}=E_\nu+h(1+oh)^{-1}=H^\gamma ,
\end{equation}
and the original $\gamma$ orbitals are recovered. This identity relies on $o$ being the same on all sites. When $o$ differs between orbitals coupled by $h$, as it does in actual LMTO calculations, $1+oh$ is not symmetric and cannot equal $S^{1/2}$, so the symmetrically orthogonalized orbitals then differ from the $\gamma$ orbitals. In the present model $E_\nu$ appears only on the diagonal. In (\ref{shift}) the off-site overlap populations are zero, so every off-site ICOHP is independent of the zero and the on-site terms absorb the whole change $\Delta N$.

For two electrons and $E_\nu=0$ the on-site terms sum to $-0.702$~eV, each A--B bond has $-1.078$~eV, and all other pairs together give $0.009$~eV:
\begin{equation}
-0.702+2(-1.078)+0.009=-2.849\ \mathrm{eV},
\end{equation}
again $W$ within rounding. At $E_\nu=10$~eV the on-site sum is $19.298$~eV, higher by $2\times10$~eV, and the other entries are unchanged.

The bond value $-1.078$~eV differs from the $-0.728$~eV of the tight-binding orbitals at $E_\nu=0$, although $W$ is the same. Independence of the zero is not independence of the basis. The orthonormal orbitals also have a longer-ranged Hamiltonian. Since $|o|\varepsilon_m<1$, one may expand
\begin{equation}
h(1+oh)^{-1}=h-oh^2+o^2h^3-\ldots
\end{equation}
The leading element between third neighbours is $o^2t^3=-0.010$~eV, because three steps of $h$ join them in one way; the full value is $-0.011$~eV. In the tight-binding basis this element is zero.

The case of four electrons shows the contrast plainly. When both bands are full, completeness gives $\sum_nC_nC_n^\dagger=S^{-1}$. In an orthonormal basis this is the unit matrix and all off-site terms vanish. In the basis $\chi$ it has off-diagonal elements, which is why $0.868$~eV remained in part (d).

\section*{(g) A bond term independent of the zero}

\textbf{Question.} Keep the orbitals $\chi$, but modify the off-site terms so that they no longer depend on the zero. Evaluate the A--B term for two electrons, and say where the rest of $W$ goes.

\textbf{Answer.} Define $e_i=H_{ii}/S_{ii}$, the mean energy of orbital $i$ after normalization. Under the shift $e_i\to e_i+\Delta$. Replace $H_{ij}$ by
\begin{equation}
\bar H_{ij}=H_{ij}-\tfrac12(e_i+e_j)S_{ij}. \label{bar}
\end{equation}
The shift adds $\Delta S_{ij}-\frac12(2\Delta)S_{ij}=0$. With the elements found in (a) for $E_\nu=0$,
\begin{align}
\tfrac12(e_A+e_B)&=\tfrac12\left(\frac{0.7}{0.83}-\frac{1.3}{1.23}\right)=-0.107\ \mathrm{eV},\nonumber\\
\bar H_{AB}&=-1-(-0.107)(0.2)=-0.979\ \mathrm{eV}.
\end{align}
The coefficients are unchanged, so the bond term scales with the matrix element:
\begin{equation}
-0.728\times\frac{-0.979}{-1}=-0.713\ \mathrm{eV}.
\end{equation}
This value is the same for all four choices of $E_\nu$ in part (e).

To find the remainder, let $P_{ij}=2\sum_{n\,\rm occ}\mathrm{Re}(C_{in}^*C_{jn})$. Then $MW=\sum_{ij}P_{ij}H_{ij}$, and $P$ and $S$ are symmetric, so
\begin{equation}
MW=\sum_{ij}P_{ij}\bar H_{ij}+\tfrac12\sum_{ij}P_{ij}(e_i+e_j)S_{ij}
=\sum_{i\ne j}P_{ij}\bar H_{ij}+\sum_i e_iq_i ,
\end{equation}
where $q_i=\sum_jP_{ij}S_{ij}$. The diagonal part of the first sum drops out because $\bar H_{ii}=H_{ii}-e_iS_{ii}=0$. The remainder is thus an atomic term: each orbital's reference energy times its gross population $q_i$. Since $\sum_iq_i=MN$, this term carries the whole shift $\Delta N$ per cell.

The choice (\ref{bar}) removes the arbitrary zero but not the dependence on the orbitals, and any other reference energy that shifts by $\Delta$ also removes the zero, but in general gives a different value. Taking $E_\nu$ itself as the reference on all sites, for example, gives $H_{AB}-E_\nu S_{AB}=t$ and hence $-0.728$~eV instead of $-0.713$~eV. A comparison of bond terms between two systems therefore needs the same kind of orbitals and the same definition of the reference in both.

\section*{Table of computed values}
\begin{verbatim}
INPUT: delta = 1.0 eV, t = -1.0 eV, o = -0.1 1/eV
Ring used for tests: 402 cells
Matrix elements at e_nu = 0 (H in eV, S dimensionless):
  AA         H =   0.7000   S =  0.8300
  BB         H =  -1.3000   S =  1.2300
  AB         H =  -1.0000   S =  0.2000
  AA second  H =  -0.1000   S =  0.0100
  BB second  H =  -0.1000   S =  0.0100
Normalized A-B overlap = 0.1979
Band edges from e_nu: lower -1.8274 to -0.9091 eV, upper 1.1111 to 2.8801 eV
Filling at e_nu = 0: electrons, highest filled E, W, bond ICOHP (eV)
  1   -1.4763   -1.7079   -0.5394
  2   -0.9091   -2.8497   -0.7284
  3    2.0949   -1.3556   -0.3873
  4    2.8801    1.2459    0.8683
Bond COHP at E_F, 1 electron(s): -0.6366 (dimensionless)
Bond COHP at E_F, 3 electron(s): 0.6366 (dimensionless)
Two electrons: overlap populations per pair (electrons):
  on-site A     0.2101  pairs per cell: 1
  on-site B     1.5001  pairs per cell: 1
  A-B bond      0.1457  pairs per cell: 2
  A-A second    0.0016  pairs per cell: 1
  B-B second   -0.0032  pairs per cell: 1
ICOHP per pair, two electrons (eV):
  e_nu   on-A     on-B     A-B      AA2      BB2      W
  -5.0  -0.8732  -9.0860  -1.4568  -0.0242   0.0473 -12.8497
   0.0   0.1772  -1.5855  -0.7284  -0.0161   0.0315  -2.8497
   5.0   1.2275   5.9151   0.0000  -0.0081   0.0158   7.1503
  10.0   2.2779  13.4156   0.7284   0.0000   0.0000  17.1503
e_nu where A-B ICOHP vanishes = 5.0000 eV
Zero-independent corrected A-B term = -0.7128 eV
Orthonormal basis, two electrons (eV):
  e_nu   on-A+on-B  A-B bond  other off-site/cell  W
   0.0    -0.7024    -1.0782      0.009122       -2.8497
  10.0    19.2976    -1.0782      0.009122       17.1503
Orthonormal nearest A-B matrix element = -1.0418 eV
Orthonormal third-neighbour A-B element = -0.010741 eV
\end{verbatim}
